# How a Vacancy Profile Keeps Silicon Surfaces Free of Oxide Precipitates

Suppose that oxide precipitates in silicon simply followed the oxygen. To keep them out of the device layer one would have to drive the oxygen out of it, and in the wafer treated below a clean zone about 130 µm deep would take some 20 to 60 hours at 1250 °C, even with a surface that absorbs all the oxygen reaching it. A rapid anneal of 30 s moves oxygen by little more than a micrometre. On this view it should leave precipitates almost up to the surface.

The view fails because an oxide nucleus needs room as well as oxygen, and vacancies supply the room. Vacancies diffuse tens of thousands of times faster than oxygen at the soak temperature, so a short anneal can shape their profile and leave the oxygen where it was. The soak itself makes that profile flat. The depletion near the faces arises during cooling, and oxygen traps then hold the remaining vacancies in place.

## One equation for the point defects

Take a wafer of thickness $L$ at uniform temperature, with faces at $x=0$ and $x=L$. Let $V$ and $I$ be the concentrations of free vacancies and self-interstitials, with equilibrium values $V^*$ and $I^*$. Some vacancies are bound to oxygen. The bound ones are taken as immobile and in local equilibrium with the free ones, at concentration $KV$, where $K$ depends on temperature alone because the oxygen content is nearly uniform. With $b=1+K$ the total vacancy concentration is $bV$, and

$$\partial_t(bV)=D_V\,\partial_x^2V-R,\qquad \partial_t I=D_I\,\partial_x^2I-R .$$

Here $R$ is the net recombination rate. It removes one defect of each kind, so it cancels from the equation for the excess $\Delta=bV-I$:

$$\partial_t\Delta=\partial_x\left(D_V\,\partial_xV-D_I\,\partial_xI\right).$$

If recombination is fast, it enforces $VI=V^*I^*\equiv P(T)$. Putting $I=P/V$ into the definition of $\Delta$ gives $bV^2-\Delta V-P=0$, whose positive root is

$$V=\frac{\Delta+\sqrt{\Delta^2+4bP}}{2b}.$$

The excess therefore fixes both concentrations. At a given temperature $V\,dI+I\,dV=0$, so $dI=-(I/V)\,dV$ and $d\Delta=b\,dV-dI=(b+I/V)\,dV$. Hence

$$\frac{dV}{d\Delta}=\frac{V}{bV+I},\qquad \frac{dI}{d\Delta}=-\frac{I}{bV+I},$$

and the excess obeys a diffusion equation with

$$D_{\rm eff}=\frac{D_VV+D_II}{bV+I}.$$

The closure was tested against separate rate equations for free vacancies, bound vacancies and interstitials. These had diffusion-limited recombination with a capture radius of 0.3 nm and a trapping rate of $10^4\ \mathrm{s^{-1}}$. After the cooling described below, the two excess profiles differed by at most 2.8 % of the midplane value. That difference lies near 45 µm, where it is about 40 % of the local excess. The closure is therefore good in the bulk and only rough near the faces. Carried through the nucleation anneal, the rate equations leave the midplane density of nuclei nearly unchanged and move the zone depth found below from 129 to about 124 µm. With recombination a hundred times slower the depth falls to about 80 µm.

## The soak makes a flat profile

The example is a 775 µm wafer with $7\times10^{17}\ \mathrm{cm^{-3}}$ of oxygen, held for 30 s at 1523 K (1250 °C). The defect parameters are rough typical values. Each of $V^*$, $I^*$, $D_V$ and $D_I$ follows

$$A(T)=A_m\exp\left[-\frac{E}{k_B}\left(\frac1T-\frac1{T_m}\right)\right],\qquad T_m=1685\ \mathrm K .$$

- For $V^*$ and $I^*$, $A_m$ is $7.0\times10^{14}$ and $5.5\times10^{14}\ \mathrm{cm^{-3}}$, both with $E=4.0$ eV.
- For $D_V$ and $D_I$, $A_m$ is $4\times10^{-5}$ and $5\times10^{-4}\ \mathrm{cm^2/s}$, with $E=0.45$ and $0.20$ eV.
- Trapping follows $K=\exp[(E_b/k_B)(1/T-1/T_b)]$ with $E_b=3.5$ eV and $T_b=1293$ K.

In an inert ambient the faces are treated as perfect sinks and sources, which hold $V=V^*$ and $I=I^*$. At constant temperature the steady solution is then the flat profile

$$\Delta_0=bV^*-I^* .$$

At 1523 K, $V^*=3.74\times10^{13}$ and $I^*=2.94\times10^{13}\ \mathrm{cm^{-3}}$, while $b$ exceeds one by about 1 %. This gives $\Delta_0=8.3\times10^{12}\ \mathrm{cm^{-3}}$.

A small deviation from the flat state vanishes at both faces. Its slowest mode, $\sin(\pi x/L)$, decays at the rate $\pi^2D_{\rm eff}/L^2$. With $D_{\rm eff}=2.05\times10^{-4}\ \mathrm{cm^2/s}$ the decay time is

$$\frac{L^2}{\pi^2D_{\rm eff}}=\frac{(0.0775\ \mathrm{cm})^2}{\pi^2\times2.05\times10^{-4}\ \mathrm{cm^2/s}}\approx3.0\ \mathrm s .$$

Thirty seconds are about ten decay times, enough to erase the starting profile. The speed comes mainly from interstitials: $D_II^*$ is about twelve times $D_VV^*$. Pairs form in the bulk, the interstitials escape, and their vacancy partners stay behind.

The size and sign of $\Delta_0$ govern the effect. Suppose the surface injects interstitials, as an oxidizing surface does, and raises their concentration to $sI^*$. Local equilibrium lowers $V$ to $V^*/s$, and the surface excess becomes $bV^*/s-sI^*$. It vanishes at

$$s=\sqrt{bV^*/I^*}\approx1.13 .$$

An interstitial supersaturation of 13 % thus cancels the vacancy excess of the soak in this model. If it persists through the cooling, practically no nuclei form. If it stops when cooling begins, the faces restore part of the excess, about $1.5\times10^{12}\ \mathrm{cm^{-3}}$ at the midplane for 50 K/s.

## Cooling carves the zone

As the wafer cools, $V^*$ and $I^*$ drop steeply, and the excess at the faces drops with them. The interior cannot follow at once, so vacancies are lost from the faces inward.

The late stage can be solved in closed form. When $P\to0$ at positive $\Delta$, the root above gives $V\to\Delta/b$ and $I=P/V\to0$, so $D_{\rm eff}\to D_V/b$. This depends on time but not on position. The limit needs $D_II\ll D_VV$, which fails close to the faces, where $V\approx V^*$ and $I\approx I^*$: at 1073 K the face value of $D_{\rm eff}$ is 27 times $D_V/b$. What follows is therefore the vacancy-only idealization. The new variable

$$\Theta=\int\frac{D_V}{b}\,dt$$

turns the equation into $\partial_\Theta\Delta=\partial_x^2\Delta$. Let the profile start flat at $\Delta_0$, with the faces at zero. Its sine coefficients are

$$\frac{2\Delta_0}{L}\int_0^L\sin\frac{m\pi x}{L}\,dx=\frac{2\Delta_0}{m\pi}\left(1-\cos m\pi\right),$$

which is $4\Delta_0/(m\pi)$ for odd $m$ and zero for even $m$. Each mode decays as $\exp(-m^2\pi^2\Theta/L^2)$, so

$$\Delta=\Delta_0\sum_{m\ \rm odd}\frac{4}{m\pi}\sin\frac{m\pi x}{L}\;e^{-m^2\pi^2\Theta/L^2}.$$

Cooling at 50 K/s from 1523 to 900 K gives $\Theta=9.7\times10^{-5}\ \mathrm{cm^2}$, a diffusion length $\sqrt\Theta$ of 98 µm. The midplane would keep $8.24\times10^{12}\ \mathrm{cm^{-3}}$, nearly all it had.

The full equation gives less, $6.7\times10^{12}\ \mathrm{cm^{-3}}$, because interstitials are still plentiful early in the cooling. The product $VI$ is uniform across the wafer, so where vacancies are depleted near a face, interstitials are more abundant. They diffuse inward and annihilate vacancies. Including this channel raises the loss at the midplane from about 1 % to about 20 % of $\Delta_0$. Near the faces the effect is larger: at 50 µm the series gives $2.3\times10^{12}$ and the full equation $4.3\times10^{11}\ \mathrm{cm^{-3}}$, and the series profile would give a zone of 74 µm instead of the 129 µm found below.

The cooling rate therefore has two effects. The table holds everything else fixed, including the one-hour nucleation anneal at 1073 K (800 °C) treated below. The zone depth is where the density of nuclei reaches 1 % of its midplane value.

| Cooling | Midplane excess (cm⁻³) | Midplane nuclei (cm⁻³) | Zone depth (µm) |
|---|---|---|---|
| 5 K/s | 2.0×10¹¹ | 0.07 | not meaningful |
| 50 K/s | 6.7×10¹² | 1.9×10⁹ | 129 |
| 500 K/s | 8.3×10¹² | 5.1×10⁹ | 54 |
| instant | 8.3×10¹² | 5.1×10⁹ | 11 |

At 5 K/s so few vacancies survive that the model gives practically no new nuclei anywhere; the 1 % criterion still returns a depth, but it has no use. An instant quench keeps the flat profile, and its 11 µm zone comes from vacancies that leave during the nucleation anneal. A useful wafer needs cooling fast enough to save the bulk vacancies and slow enough to empty the surface region.

## What the traps do

It is tempting to say that falling temperature freezes the vacancies. Their migration energy is too low for that to last. With the traps removed after the soak, the midplane still holds $5.7\times10^{12}\ \mathrm{cm^{-3}}$ after cooling at 50 K/s, because the cooling is brief. During one hour at 1073 K, however, the excess falls to about $2\times10^7\ \mathrm{cm^{-3}}$, which is the equilibrium value $V^*-I^*$ without traps. With traps it remains at $6.2\times10^{12}\ \mathrm{cm^{-3}}$.

The reason is the factor $b=628$ at that temperature. It reduces the diffusion length in the vacancy-rich interior to 63 µm in the hour. Without trapping the length would be $\sqrt{628}\approx25$ times larger, about 1.6 mm, or twice the wafer thickness. In this model the traps matter less for surviving the quench than for surviving the anneal in which the vacancies are needed.

## Where the oxygen is

Oxygen obeys the same kind of diffusion equation, with $\Theta_O=\int D_O\,dt$. To overstate its loss, let the face absorb every oxygen atom that reaches it. Near one face

$$C_O=C_0\,\mathrm{erf}\left(\frac{x}{2\sqrt{\Theta_O}}\right).$$

The soak contributes $5.5\times10^{-10}\ \mathrm{cm^2/s}\times30\ \mathrm s=1.7\times10^{-8}\ \mathrm{cm^2}$, a length of 1.3 µm. Cooling and the nucleation anneal raise $\sqrt{\Theta_O}$ only to 1.34 µm. The oxygen missing per unit area at one face is $C_0\int_0^\infty[1-\mathrm{erf}(x/2\sqrt{\Theta_O})]\,dx=2C_0\sqrt{\Theta_O/\pi}$. Two faces therefore lose at most the fraction $4\sqrt{\Theta_O/\pi}/L$, which is 0.4 % of the wafer's oxygen.

## Why nuclei need vacancies

One SiO₂ unit occupies $\Omega=0.045\ \mathrm{nm^3}$, while the silicon atom it consumes frees only $\Omega_{\rm Si}=0.020\ \mathrm{nm^3}$. To form without strain, the unit must absorb

$$\gamma=\frac{\Omega-\Omega_{\rm Si}}{\Omega_{\rm Si}}=1.25$$

vacancies. Each dissolved species contributes $k_BT$ times the logarithm of its supersaturation, so the energy gained per unit is

$$g=k_BT\left[2\ln\frac{C_O}{C_O^*}+\gamma\ln\frac{V}{V^*}\right],$$

where $C_O^*$ is the oxygen solubility. Here $V$ is the free concentration, because $V^*$ is the equilibrium value of the free vacancies. The bound ones are in local equilibrium with them and so have the same chemical potential. At 1073 K, $C_O^*=6.5\times10^{15}$ and $V^*=1.05\times10^8\ \mathrm{cm^{-3}}$. The free concentration at the midplane is $6.68\times10^{12}/628=1.06\times10^{10}\ \mathrm{cm^{-3}}$. Then

$$\frac{g}{k_BT}=9.35+5.77=15.1 .$$

The first term is the oxygen part. Where vacancies are at equilibrium it stands alone.

A spherical nucleus of radius $r$ with interface energy $\sigma$ costs

$$W=4\pi r^2\sigma-\frac{4\pi r^3}{3\Omega}\,g .$$

Setting $dW/dr=8\pi r\sigma-4\pi r^2g/\Omega=0$ gives $r^*=2\sigma\Omega/g$. At this radius the second term equals two thirds of the first, so the barrier is one third of the surface energy:

$$W^*=\frac{4\pi\sigma r^{*2}}{3}=\frac{16\pi\sigma^3\Omega^2}{3g^2},\qquad n^*=\frac{4\pi r^{*3}}{3\Omega}=\frac{2W^*}{g}.$$

With $\sigma=0.80\ \mathrm{J/m^2}$ the barrier is $61\,k_BT$ at equilibrium vacancy concentration and $23\,k_BT$ at the midplane. Vacancies thus raise the Boltzmann factor by about sixteen powers of ten, at the same oxygen content.

## Why the edge is sharp

Let $f_n$ be the actual concentration of clusters of $n$ units. Let $N_n=C_Oe^{-W_n/k_BT}$ be the concentration in the constrained equilibrium, in which no net growth occurs, and $\beta_n$ the rate at which a cluster gains a unit. Detailed balance fixes the loss rate, and the steady current through size $n$ is

$$J=\beta_nN_n\left(\frac{f_n}{N_n}-\frac{f_{n+1}}{N_{n+1}}\right).$$

Divide by $\beta_nN_n$ and sum over $n$. The right side telescopes to one, because the smallest clusters are in equilibrium and very large ones are absent:

$$\frac1J=\sum_n\frac1{\beta_nN_n}.$$

Attachment is taken to be limited by oxygen diffusion, with two atoms per unit, so $\beta_n=2\pi r_nD_OC_O$. This is a simplification. Free vacancies arrive at the rate $4\pi r_nD_VV$, which supports growth only about as fast as the oxygen does at the midplane and about four times more slowly at 100 µm. Adding the two waiting times would halve the midplane density, raise the power found below from about 4 to about 4.5, and deepen the zone from 129 to about 139 µm. The numbers that follow keep the oxygen limit alone. Since $W_n$ contains $-ng$, each $N_n$ varies as $V^{\gamma n}$. Differentiating the sum gives

$$\frac{d\ln J}{d\ln V}=\gamma\langle n\rangle\approx\gamma n^*,$$

where the average has weights $1/(\beta_nN_n)$, which peak near the critical size. At the midplane $n^*=3.1$ and $\gamma n^*=3.9$; direct differentiation of the sum gives 3.95. The rate therefore falls as about the fourth power of the vacancy concentration. Toward equilibrium $n^*$ grows to 13 and the power to about 16.

The steady rate is used at every instant, although one attachment takes about 40 s. Following the cluster populations in time instead changes the 129 µm depth by less than 1 µm, lowers the midplane densities by up to a tenth, and moves the 11 µm of the instant quench to about 13 µm. The density of nuclei is $\int J\,dt$ over the hour, with the vacancies still diffusing:

| Depth (µm) | Excess after cooling (cm⁻³) | Nuclei (cm⁻³) |
|---|---|---|
| 10 | 1.1×10¹¹ | 10⁻⁶ |
| 50 | 4.3×10¹¹ | 21 |
| 100 | 1.6×10¹² | 1.8×10⁶ |
| 200 | 4.4×10¹² | 3.0×10⁸ |
| 387.5 | 6.7×10¹² | 1.9×10⁹ |

Between the midplane and 100 µm the excess falls by a factor of four and the nuclei by a factor of a thousand. Under one square centimetre of surface, the top 50 µm has a volume of $5\times10^{-3}\ \mathrm{cm^3}$ and by this table holds at most about 0.1 nucleus formed in this hour. The entries near the face depend on the closure $VI=P$: the separate rate equations give about $4\times10^4\ \mathrm{cm^{-3}}$ at 50 µm, a bound of some 200 nuclei, still more than four powers of ten below the midplane density.

Oxygen loss alone, with vacancies kept uniform at the midplane value, gives a zone of 1.6 µm. Diffusion time grows as the square of depth. To reach 129 µm at 1523 K, oxygen would need $\Theta_O(129/1.6)^2/D_O$, which is 59 hours. With vacancies uniform at their equilibrium value instead, the critical nucleus is larger and the rate more sensitive to oxygen. It falls to 1 % already at 86 % of the bulk oxygen content rather than at 60 %, and the time drops to about 20 hours. Each figure is a lower bound for its vacancy level, because the face was assumed to absorb every oxygen atom that reaches it.

## The model beside a real wafer

The thickness, oxygen content, soak and mean cooling rate are typical of practice, but a linear ramp is an idealization. Radiation from both faces with emissivity 0.7 cools this wafer at no more than about 250 K/s at 1523 K, and the rate falls as $T^4$, so the 500 K/s row is a limiting case. A ramp of the radiative shape with a mean of 50 K/s keeps $8.2\times10^{12}\ \mathrm{cm^{-3}}$ at the midplane and gives a zone of about 98 µm. Nucleation anneals often last several hours, so one hour is short. Bulk densities around $10^9$ to $10^{10}\ \mathrm{cm^{-3}}$ and zones of several tens of micrometres are the rough scale in practice, so the computed zone is on the deep side. The depth is sensitive to interstitial transport. The product $D_II^*$ used here has an activation energy of 4.2 eV, while self-diffusion measurements give about 4.95 eV. With that steeper product, about equal at the melting point and half as large at 1523 K, the midplane keeps $7.9\times10^{12}\ \mathrm{cm^{-3}}$ and the zone is about 79 µm deep.

The absolute density deserves little trust. A critical nucleus of three units is hardly a sphere with a macroscopic interface energy. Changing $\sigma$ to 0.75 or 0.85 J/m² moves the midplane density to $1.2\times10^{11}$ or $1.7\times10^7\ \mathrm{cm^{-3}}$ and the zone depth to 115 or 143 µm. How empty the zone is depends on $\sigma$ just as strongly: at 0.70 J/m² the model gives $1.7\times10^7\ \mathrm{cm^{-3}}$ at 50 µm, and $4\times10^5\ \mathrm{cm^{-3}}$ at the midplane after cooling at 5 K/s. The excess is also a small difference of large numbers: raising $I^*$ by 5 % lowers the midplane excess after cooling to $5.3\times10^{12}$ and the density to $7\times10^8\ \mathrm{cm^{-3}}$.

The model ignores vacancies consumed by growing nuclei. For diffusion-limited growth this is an estimated 3.5 to 4 % of the supply at $\sigma=0.80$, which lowers the midplane density by about 5 %. Scaled to the density at $\sigma=0.75$ it would exceed the whole supply, so that density could not be reached. Heating from 900 K to the anneal at 10 K/min adds only 4 % to the vacancy $\Theta$ of the hold, but nuclei also form on the way up, where the driving energy is larger. With oxygen-limited attachment followed in time, such a ramp raises the midplane density to about $2.7\times10^9\ \mathrm{cm^{-3}}$ and reduces the zone depth to about 118 µm. The tables leave this out. Voids and other vacancy clusters are left out, and their effect is not sized here.

Vacancies start the precipitates but cannot sustain them. The midplane supply can relieve about $5\times10^{12}$ SiO₂ units per cm³, while the oxygen could form $3.5\times10^{17}$. Further growth must build up strain or eject interstitials.

Clusters already present before the anneal are another condition. At 1523 K the oxygen solubility, $8.4\times10^{17}\ \mathrm{cm^{-3}}$, exceeds the oxygen content, so oxide tends to dissolve. Whether 30 s suffices depends on cluster size, which is not modelled. A large cluster that survives near the surface can grow there later, because the zone is still rich in oxygen. The numerical output below lists the main values, but not every variant quoted above.

## Calculated quantities

```
wafer 775 um; oxygen 7.0e+17 cm^-3; sigma 0.80 J/m^2
soak 1523 K = 1250 C, 30 s; cooling 50 K/s to 900 K
nucleation 1073 K = 800 C, 3600 s
melting-point inputs at 1685 K: V* 7.0e+14, I* 5.5e+14 cm^-3
  D_V 4.0e-05, D_I 5.0e-04 cm^2/s
energies: formation 4.00, V migration 0.45, I migration 0.20 eV
trapping energy 3.50 eV, K=1 at 1293 K
volumes: SiO2 0.045, Si 0.020 nm^3; gamma 1.25
soak: V* 3.737e+13, I* 2.936e+13, excess 8.333e+12 cm^-3
soak: D_V 2.88e-05, D_I 4.32e-04, D_eff 2.05e-04 cm^2/s
soak relaxation time: formula 2.97 s, solved 2.96 s
interstitial injection factor cancelling excess: 1.133
soak oxygen: D_O 5.52e-10 cm^2/s, solubility 8.40e+17 cm^-3
cooling Theta_V 9.678e-05 cm^2, sqrt 98 um
whole-process sqrt(Theta_O) 1.34 um; oxygen lost at most 0.39 %
midplane excess after cooling: full 6.68e+12, vacancy-only 8.24e+12 cm^-3
full kinetics vs reduced equation, largest difference: 2.79 % of midplane
depth um | excess after cooling cm^-3 | nuclei after hold cm^-3
  10.0 | 1.09e+11 | 1.31e-06
  50.0 | 4.34e+11 | 2.13e+01
  100.0 | 1.55e+12 | 1.77e+06
  200.0 | 4.35e+12 | 3.03e+08
  387.5 | 6.68e+12 | 1.88e+09
nucleation: b 628, V* 1.05e+08, free midplane V 1.06e+10 cm^-3
oxygen solubility at nucleation 6.53e+15 cm^-3
driving energy g/kT: midplane 15.12, equilibrium vacancies 9.35
barrier/kT: midplane 23.4, equilibrium vacancies 61.1
critical SiO2 units: midplane 3.1, equilibrium vacancies 13.1
d ln J/d ln V: discrete sum 3.95, gamma*n_crit 3.86
zone depth (1 % of midplane density): 129 um
zone depth from oxygen loss alone: 1.6 um
oxygen out-diffusion time for same depth at soak temperature: 59 h
cooling 5 K/s: midplane excess 2.01e+11, nuclei 7.04e-02 cm^-3, depth 143 um
cooling 500 K/s: midplane excess 8.33e+12, nuclei 5.14e+09 cm^-3, depth 54 um
instant quench: nuclei 5.14e+09 cm^-3, depth 11 um
midplane excess after hold: trapped 6.16e+12 cm^-3
no traps: after cooling 5.70e+12, after hold 2.3e+07 cm^-3
midplane nuclei: sigma 0.75 1.2e+11, sigma 0.85 1.7e+07 cm^-3
I* raised 5 %: midplane excess 5.28e+12, nuclei 7.2e+08 cm^-3
vacancies consumed by growing nuclei in hold (estimate): 3.5 %
vacancy diffusion length in hold 63 um
10 K/min ramp to hold adds 4.0 % to hold Theta
```
